# Hellmann-Feynman and Pulay forces in H2 with a minimal basis: verification in Python

```python
"""Force on proton B of H2 (restricted Hartree-Fock, STO-3G, R = 1.4 bohr).

Result under test:  -dE/dR = F_HF + F_P, while neither part alone suffices.
  F_HF = 1/R^2 - (pull of the electron cloud on proton B), by Gauss's law
  F_P  = 4 c <d chi_B/dz | f - eps | psi>, the Pulay force
Proton A is at z = 0, proton B at z = R; positive force pushes them apart.
psi = c (chi_A + chi_B) is the doubly occupied orbital, eps its energy,
f the Fock operator. Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf
from pyscf import gto, scf

R = 1.4
STEP = 2e-4


def molecule(z_a, z_b, basis="sto-3g"):
    return gto.M(atom=[["H", (0, 0, z_a)], ["H", (0, 0, z_b)]],
                 basis=basis, unit="Bohr", verbose=0)


def inverse_distance(mol, z, name="int1e_rinv"):
    with mol.with_rinv_origin((0.0, 0.0, z)):
        return mol.intor(name)


def solve(basis_b, proton_b):
    """SCF with chi_B centred at basis_b and proton B at proton_b."""
    mol = molecule(0.0, basis_b)
    overlap = mol.intor("int1e_ovlp")
    core = mol.intor("int1e_kin")
    for z in (0.0, proton_b):
        core = core - inverse_distance(mol, z)
    eri = mol.intor("int2e", aosym="s1")
    density = np.zeros((2, 2))
    for _ in range(500):
        coulomb = np.einsum("ijkl,kl->ij", eri, density)
        exchange = np.einsum("ikjl,kl->ij", eri, density)
        levels, orbitals = eigh(core + coulomb - exchange / 2, overlap)
        c = orbitals[:, 0] * np.sign(orbitals[:, 0].sum())
        new_density = 2 * np.outer(c, c)
        change = np.abs(new_density - density).max()
        density = new_density
        if change < 1e-12:
            break
    assert change < 1e-12, "SCF did not converge"
    repulsion = np.einsum("ijkl,i,j,k,l->", eri, c, c, c, c)
    energy = 2 * c @ core @ c + repulsion + 1 / proton_b
    return energy, c, levels[0], overlap[0, 1]


def difference_force(energy_of_shift, step=STEP):
    return -(energy_of_shift(step) - energy_of_shift(-step)) / (2 * step)


def full_force(bond, step=STEP):
    return difference_force(lambda s: solve(bond + s, bond + s)[0], step)


# Contracted s function written as a sum of plain Gaussians
table = np.array(gto.basis.load("sto-3g", "H")[0][1:], dtype=float)
exponents = table[:, 0]
weights = table[:, 1] * (2 * exponents / np.pi) ** 0.75
pair_sum = exponents[:, None] + exponents[None, :]
self_overlap = weights @ (np.pi / pair_sum) ** 1.5 @ weights
weights = weights / np.sqrt(self_overlap)


def cloud_pull(center_1, center_2):
    """Charge of the product cloud and its pull on proton B towards A."""
    charge, pull = 0.0, 0.0
    for a, wa in zip(exponents, weights):
        for b, wb in zip(exponents, weights):
            p = a + b
            d = R - (a * center_1 + b * center_2) / p
            q = wa * wb * (np.pi / p) ** 1.5
            q *= np.exp(-a * b / p * (center_1 - center_2) ** 2)
            inside = erf(np.sqrt(p) * d)
            inside -= 2 * np.sqrt(p / np.pi) * d * np.exp(-p * d * d)
            charge += q
            pull += q * inside / d**2
    return charge, pull


energy, coeff, eps, S = solve(R, R)
c = 1 / np.sqrt(2 * (1 + S))
assert np.allclose(coeff, c, atol=1e-9)

# Bare Hellmann-Feynman force from Gauss's law
charge_aa, g_aa = cloud_pull(0.0, 0.0)
charge_ab, g_ab = cloud_pull(0.0, R)
assert abs(charge_aa - 1) < 1e-10 and abs(charge_ab - S) < 1e-7
nuclear = 1 / R**2
pull_a = 2 * c**2 * g_aa
pull_bond = 4 * c**2 * g_ab
f_hf = nuclear - pull_a - pull_bond

# Pulay force from integrals with the z derivative of chi_B on the left
mol = molecule(0.0, R)
orb = np.array([c, c])
kinetic = 4 * c * mol.intor("int1e_ipkin")[2][1] @ orb
attraction = -4 * c * sum(
    inverse_distance(mol, z, "int1e_iprinv")[2][1] @ orb for z in (0.0, R))
d_eri = mol.intor("int2e_ip1", aosym="s1")[2][1]
repulsion = 4 * c * np.einsum("jkl,j,k,l->", d_eri, orb, orb, orb)
d_overlap = mol.intor("int1e_ipovlp")[2][1] @ orb
normalization = -4 * c * eps * d_overlap
f_pulay = kinetic + attraction + repulsion + normalization
f_sum = f_hf + f_pulay

# Differences of self-consistent energies: proton, basis function, both
fd_proton = difference_force(lambda s: solve(R, R + s)[0])
fd_basis = difference_force(lambda s: solve(R + s, R)[0])
fd_full = full_force(R)
assert abs(fd_proton - f_hf) < 1e-6
assert abs(fd_basis - f_pulay) < 1e-6
assert abs(fd_full - f_sum) < 1e-6
assert abs(f_hf - fd_full) > 0.01 and abs(f_pulay - fd_full) > 0.01

# The central-difference error must fall as the square of the step
steps = (0.1, 0.01, 0.001)
fd_values = [full_force(R, s) for s in steps]
errors = [value - f_sum for value in fd_values]
assert 90 < errors[0] / errors[1] < 110

bond_eq = brentq(full_force, 1.2, 1.6, xtol=1e-8)


def library_split(basis):
    """Bare and total force on B from library density and gradient."""
    m = molecule(0.0, R, basis)
    mf = scf.RHF(m)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-8
    e = mf.kernel()
    assert mf.converged
    field = inverse_distance(m, R, "int1e_iprinv")[2]
    bare = 1 / R**2 + 2 * np.sum(mf.make_rdm1() * field)
    total = -mf.nuc_grad_method().kernel()[1, 2]
    return e, bare, total


basis_names = ("sto-3g", "cc-pvdz", "cc-pvtz", "cc-pvqz")
splits = {name: library_split(name) for name in basis_names}
e_lib, bare_lib, total_lib = splits["sto-3g"]
assert abs(e_lib - energy) < 1e-9
assert abs(bare_lib - f_hf) < 1e-6 and abs(total_lib - f_sum) < 1e-6
pulay_large = splits["cc-pvqz"][2] - splits["cc-pvqz"][1]
assert abs(pulay_large) < 0.5 * abs(f_pulay)

hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
to_ev = hartree_ev / bohr_angstrom

print(f"bond length R = {R:.1f} bohr")
print(f"overlap S = {S:.6f}")
print(f"orbital coefficient c = {c:.6f}")
print(f"orbital energy eps = {eps:.6f} hartree")
print(f"total energy E = {energy:.6f} hartree")
print(f"equilibrium bond length of the model = {bond_eq:.4f} bohr")
print(f"electrons in cloud chi_A^2 (same for B) = {2*c*c:.6f}")
print(f"electrons in overlap cloud = {4*c*c*S:.6f}")
print(f"g_AA = {g_aa:.6f}, g_AB = {g_ab:.6f} hartree/bohr")
print("Bare force on B, hartree/bohr:")
print(f"  proton repulsion = {nuclear:+.6f}")
print(f"  pull of cloud chi_A^2 = {-pull_a:+.6f}")
print(f"  pull of overlap cloud = {-pull_bond:+.6f}")
print(f"  F_HF = {f_hf:+.6f}")
print("Pulay force on B, hartree/bohr:")
print(f"  kinetic = {kinetic:+.6f}")
print(f"  nuclear attraction = {attraction:+.6f}")
print(f"  electron repulsion = {repulsion:+.6f}")
print(f"  normalization = {normalization:+.6f}")
print(f"  F_P = {f_pulay:+.6f}")
print(f"sum F_HF + F_P = {f_sum:+.6f} hartree/bohr")
print(f"Energy differences, step {STEP:.4f} bohr, hartree/bohr:")
print(f"  proton moved alone = {fd_proton:+.6f}")
print(f"  basis function moved alone = {fd_basis:+.6f}")
print(f"  both moved = {fd_full:+.6f}")
print("Step study of the full difference, hartree/bohr:")
for s, value, error in zip(steps, fd_values, errors):
    print(f"  step {s:.3f} bohr: {value:+.7f}, error {error:+.1e}")
print("Main forces in eV/angstrom:")
print(f"  F_HF = {f_hf*to_ev:+.3f}, F_P = {f_pulay*to_ev:+.3f}")
print(f"  sum = {f_sum*to_ev:+.3f}, difference = {fd_full*to_ev:+.3f}")
print("Basis study at the same R: bare, Pulay, total, hartree/bohr:")
for name, (_, bare, total) in splits.items():
    print(f"  {name}: {bare:+.6f}, {total-bare:+.6f}, {total:+.6f}")
print("all tests passed")
```

It prints:

```
bond length R = 1.4 bohr
overlap S = 0.659318
orbital coefficient c = 0.548934
orbital energy eps = -0.578203 hartree
total energy E = -1.116714 hartree
equilibrium bond length of the model = 1.3459 bohr
electrons in cloud chi_A^2 (same for B) = 0.602657
electrons in overlap cloud = 0.794686
g_AA = 0.343259, g_AB = 0.210438 hartree/bohr
Bare force on B, hartree/bohr:
  proton repulsion = +0.510204
  pull of cloud chi_A^2 = -0.206867
  pull of overlap cloud = -0.253643
  F_HF = +0.049693
Pulay force on B, hartree/bohr:
  kinetic = +0.380014
  nuclear attraction = -1.081952
  electron repulsion = +0.382499
  normalization = +0.241292
  F_P = -0.078147
sum F_HF + F_P = -0.028454 hartree/bohr
Energy differences, step 0.0002 bohr, hartree/bohr:
  proton moved alone = +0.049693
  basis function moved alone = -0.078147
  both moved = -0.028454
Step study of the full difference, hartree/bohr:
  step 0.100 bohr: -0.0258762, error +2.6e-03
  step 0.010 bohr: -0.0284284, error +2.6e-05
  step 0.001 bohr: -0.0284538, error +2.6e-07
Main forces in eV/angstrom:
  F_HF = +2.555, F_P = -4.018
  sum = -1.463, difference = -1.463
Basis study at the same R: bare, Pulay, total, hartree/bohr:
  sto-3g: +0.049693, -0.078147, -0.028454
  cc-pvdz: +0.017583, -0.012081, +0.005501
  cc-pvtz: -0.000201, -0.004574, -0.004775
  cc-pvqz: -0.002489, -0.002768, -0.005257
all tests passed
```
